# Chirp parameter of electroabsorption and Mach-Zehnder modulators

A modulator that changes the power of a light wave can also change its phase, and a phase that varies in time shifts the optical frequency. The chirp parameter $\alpha$ relates this frequency shift to the rate of change of power. This page derives three results:

- For an electroabsorption modulator, $\alpha=(4\pi/\lambda)\,dn/da$, where $n$ is the refractive index and $a$ the power absorption coefficient.
- The index change in that formula follows from the absorption change through a Kramers-Kronig integral.
- For a balanced Mach-Zehnder modulator at quadrature, $|\alpha|=|p_1+p_2|/|p_1-p_2|$, where $p_1$ and $p_2$ are the signed phase swings of the arms.

The last sections apply the first two results to an InGaAsP quantum-well modulator, represented by a model exciton line that shifts with bias.

## 1. Conventions and premises

The optical field at the output is

$$\mathcal E(t)=\mathrm{Re}\left[A(t)\,e^{i\omega t}\right],\qquad A(t)=\sqrt{P(t)}\,e^{i\varphi(t)} .$$

Here $\omega$ is the angular frequency of the carrier, $\lambda=2\pi c/\omega$ is its vacuum wavelength, and $A$ is scaled so that $|A|^2$ is the power $P$. The total phase is $\omega t+\varphi$, so the instantaneous frequency differs from the carrier frequency by

$$\delta\nu=\frac{1}{2\pi}\frac{d\varphi}{dt}.$$

The complex refractive index is written $N=n-i\kappa$. A wave travelling towards positive $z$ then varies as $e^{i\omega t-i\omega Nz/c}$. Its amplitude falls as $e^{-\omega\kappa z/c}$ and its power as $e^{-az}$, with

$$a=\frac{2\omega\kappa}{c}=\frac{4\pi\kappa}{\lambda}. \tag{1}$$

The premises are:

1. The light entering the modulator has constant power and constant frequency.
2. There are no reflections.
3. The drive is quasi-static: at each instant the medium has the index and absorption that belong to the momentary bias, and these do not change during the transit of the light.
4. In the electroabsorption modulator, $N$ is uniform along the length $L$.
5. In the Mach-Zehnder modulator, the drive changes phases and leaves the arm losses unchanged.

## 2. The chirp parameter as a ratio

The chirp parameter is defined, wherever the power is not stationary, by

$$\delta\nu=\frac{\alpha}{4\pi}\,\frac{d\ln P}{dt}. \tag{2}$$

Inserting $\delta\nu=\dot\varphi/2\pi$, with a dot for the time derivative, gives

$$\alpha=\frac{2\dot\varphi}{d\ln P/dt}.$$

The logarithmic derivative of the amplitude contains both quantities:

$$\frac{\dot A}{A}=\frac12\frac{d\ln P}{dt}+i\dot\varphi .$$

Its imaginary part divided by its real part is therefore the chirp parameter:

$$\alpha=\frac{\mathrm{Im}(\dot A/A)}{\mathrm{Re}(\dot A/A)}. \tag{3}$$

Both modulators can now be treated in the same way: write down $A$, differentiate its logarithm, and take the ratio.

A positive $\alpha$ means that the frequency lies above the carrier while the power rises and below it while the power falls. Definition (2) contains frequency and power alone, so the value of $\alpha$ does not depend on whether fields are written with $e^{i\omega t}$ or $e^{-i\omega t}$.

## 3. Electroabsorption modulator

By premises 1 to 4 the output amplitude is

$$A(t)=A_{\rm in}\exp\left[-\frac{i\omega L}{c}\bigl(n(t)-i\kappa(t)\bigr)\right].$$

Differentiation of the logarithm gives

$$\frac{\dot A}{A}=-\frac{\omega L}{c}\,\dot\kappa-i\,\frac{\omega L}{c}\,\dot n .$$

The length and the common factor cancel in the ratio (3), which leaves $\alpha=\dot n/\dot\kappa$. Both $n$ and $\kappa$ follow the bias $V$, so $\dot n=(dn/dV)\dot V$ and $\dot\kappa=(d\kappa/dV)\dot V$. The factor $\dot V$ cancels too. With equation (1),

$$\boxed{\;\alpha=\frac{dn}{d\kappa}=\frac{4\pi}{\lambda}\,\frac{dn}{da}=\frac{4\pi}{\lambda}\,\frac{dn/dV}{da/dV}\;} \tag{4}$$

All derivatives are taken at the fixed carrier frequency, and $da/dV\neq0$ is required.

In a waveguide, $n$ and $a$ are the values for the guided mode. If the change of the modal index is a real confinement factor $\Gamma$ times the complex index change of the wells, then $\Gamma$ multiplies $dn$ and $da$ alike and cancels in equation (4).

### Finite steps

Let the bias move from $V_1$ to $V_2$, with index change $\Delta n$ and absorption change $\Delta a\neq0$. The phase changes by $\Delta\varphi=-\omega L\,\Delta n/c$ and the logarithm of the power by $\Delta\ln P=-L\,\Delta a$. The mean chirp parameter of the step is

$$\alpha_{12}=\frac{2\,\Delta\varphi}{\Delta\ln P}=\frac{4\pi}{\lambda}\,\frac{\Delta n}{\Delta a}. \tag{5}$$

Since $d\varphi=\tfrac12\alpha\,d\ln P$, this is the average of $\alpha$ over $\ln P$ whenever $P$ changes monotonically during the step.

## 4. The index change from the absorption change

Let $M(\omega)=\Delta n(\omega)-i\Delta\kappa(\omega)$ be the difference of the complex index between two static bias states. Three properties are assumed:

- $M$ is analytic in the lower half of the complex frequency plane and on the real axis. For the convention $e^{i\omega t}$ this is the half-plane in which a causal response is analytic.
- $M$ tends to zero for large $|\omega|$ in that half-plane, uniformly in direction.
- $M(-\omega)=M^*(\omega)$ for real $\omega$, because a real field must produce a real response. Hence $\Delta n$ is even and $\Delta\kappa$ is odd.

Consider the integral of $M(\omega')/(\omega'-\omega)$ along the real axis from left to right, closed by a large arc in the lower half-plane. Near $\omega'=\omega$ the path dips below the pole on a small semicircle. The pole then lies outside the contour, and Cauchy's theorem makes the whole integral zero.

The large arc contributes nothing in the limit of infinite radius, because $M$ tends to zero there. The small semicircle runs counterclockwise through half a turn and contributes $i\pi M(\omega)$. What remains of the real axis is the principal value, so

$$\mathrm P\!\int_{-\infty}^{\infty}\frac{M(\omega')}{\omega'-\omega}\,d\omega'+i\pi M(\omega)=0,$$

$$M(\omega)=\frac{i}{\pi}\,\mathrm P\!\int_{-\infty}^{\infty}\frac{M(\omega')}{\omega'-\omega}\,d\omega' .$$

Since $i\,(-i\Delta\kappa)=\Delta\kappa$, the real part reads

$$\Delta n(\omega)=\frac1\pi\,\mathrm P\!\int_{-\infty}^{\infty}\frac{\Delta\kappa(\omega')}{\omega'-\omega}\,d\omega' .$$

The negative half of the axis is folded onto the positive half by $\omega'\to-\omega'$. Because $\Delta\kappa$ is odd, the two kernels combine to

$$\frac{1}{\omega'-\omega}+\frac{1}{\omega'+\omega}=\frac{2\omega'}{\omega'^2-\omega^2}.$$

Equation (1) at frequency $\omega'$ gives $\Delta\kappa=c\,\Delta a/(2\omega')$. The factor $2\omega'$ cancels, and

$$\boxed{\;\Delta n(\omega)=\frac c\pi\,\mathrm P\!\int_0^\infty\frac{\Delta a(\omega')}{\omega'^2-\omega^2}\,d\omega'\;} \tag{6}$$

The kernel is positive for $\omega'>\omega$ and negative for $\omega'<\omega$. Added absorption above the carrier frequency therefore raises the index at the carrier, and added absorption below it lowers the index.

Inserting equation (6) in equation (5), with $4\pi/\lambda=2\omega/c$, gives the chirp of a step in terms of absorption spectra alone:

$$\alpha_{12}=\frac{2\omega}{\pi\,\Delta a(\omega)}\,\mathrm P\!\int_0^\infty\frac{\Delta a(\omega')}{\omega'^2-\omega^2}\,d\omega' .$$

## 5. Balanced Mach-Zehnder modulator

The input is divided equally between two arms of equal loss and recombined equally. The arms add the phases $\varphi_1$ and $\varphi_2$. With $A_0$ the output amplitude for equal phases of zero,

$$A=\frac{A_0}{2}\left(e^{i\varphi_1}+e^{i\varphi_2}\right).$$

Define the sum $S=\varphi_1+\varphi_2$ and the difference $D=\varphi_1-\varphi_2$. Taking out the mean phase gives

$$A=\frac{A_0}{2}\,e^{iS/2}\left(e^{iD/2}+e^{-iD/2}\right)=A_0\,e^{iS/2}\cos\frac D2 .$$

The power is $P=|A_0|^2\cos^2(D/2)$. Wherever it is not zero,

$$\frac{\dot A}{A}=-\frac{\dot D}{2}\tan\frac D2+\frac{i\dot S}{2},$$

and equation (3) yields

$$\alpha=-\frac{\dot S}{\dot D}\,\cot\frac D2 . \tag{7}$$

Let both arms follow the same waveform $s(t)$ with signed swings $p_1$ and $p_2$, so that $\varphi_j=\varphi_{j0}+p_j\,s(t)$. Then $\dot S/\dot D=(p_1+p_2)/(p_1-p_2)$.

Quadrature is the operating point at half of the maximum power, $D=\pm\pi/2$, where $\cot(D/2)=\pm1$. Hence

$$\boxed{\;\alpha=\mp\frac{p_1+p_2}{p_1-p_2}\quad\text{at } D=\pm\frac\pi2\;} \tag{8}$$

Three drive schemes follow:

| Drive | Swings | Chirp parameter at quadrature |
|---|---|---|
| Push-pull | $p_2=-p_1$ | $0$ |
| Single arm | $p_1=0$ or $p_2=0$ | magnitude $1$ |
| Equal drive | $p_1=p_2$ | undefined, since the power does not change |

The signs of the swings matter: push-pull means equal magnitudes and opposite signs. In that case $\dot S=0$, and equation (7) gives $\alpha=0$ at every operating point where the power is neither zero nor stationary. For other drives, equation (8) holds at the moment when $D$ passes through quadrature. During a large swing the factor $\cot(D/2)$ in equation (7) varies, and $\alpha$ varies with it.

## 6. A quantum-well exciton that shifts with bias

To evaluate equation (4), a model for the wells is needed. Let the complex index consist of a background $N_{\rm b}$ that does not depend on bias and one damped-oscillator line:

$$N=N_{\rm b}+\frac{B}{\omega_x^2-\omega^2+i\gamma\omega}.$$

The strength $B>0$ and the damping rate $\gamma>0$ are taken as independent of bias. The bias moves the resonance frequency $\omega_x$ alone.

The poles of the line satisfy $\omega^2-i\gamma\omega-\omega_x^2=0$, so

$$\omega=\frac{i\gamma}{2}\pm\sqrt{\omega_x^2-\frac{\gamma^2}{4}} .$$

Both have positive imaginary parts for every $\omega_x>0$. The line also falls off as $1/\omega^2$ and obeys the symmetry under $\omega\to-\omega$. It therefore meets the assumptions of section 4, and its index and absorption changes satisfy equation (6).

Introduce the scaled detuning

$$u=\frac{\omega_x^2-\omega^2}{\gamma\omega}=\frac{E_x^2-E^2}{GE}, \tag{9}$$

where $E=\hbar\omega$ is the photon energy, $E_x=\hbar\omega_x$ the exciton energy and $G=\hbar\gamma$ the damping energy. The line becomes

$$\frac{B}{\gamma\omega}\,\frac{1}{u+i}=\frac{B}{\gamma\omega}\,\frac{u-i}{1+u^2}.$$

Its contributions to $n$ and $\kappa$ are thus $u/(1+u^2)$ and $1/(1+u^2)$, each times $B/(\gamma\omega)$. At fixed $\omega$, the derivatives with respect to $u$ are

$$\frac{dn}{du}=\frac{B}{\gamma\omega}\,\frac{1-u^2}{(1+u^2)^2},\qquad \frac{d\kappa}{du}=-\frac{B}{\gamma\omega}\,\frac{2u}{(1+u^2)^2}.$$

Their ratio is the chirp parameter:

$$\alpha=\frac{u^2-1}{2u}=\frac12\left(u-\frac1u\right). \tag{10}$$

The strength $B$ has cancelled. For $u>0$ the derivative $d\alpha/du=\tfrac12(1+1/u^2)$ is positive, so $\alpha$ falls steadily as the exciton moves down towards the photon energy. It passes through zero at $u=1$. There the absorption of the line is half of its value at $u=0$, the largest value that the shift can produce at this photon energy.

For a finite step from $u_1$ to $u_2$, both positive and different, equation (5) gives

$$\alpha_{12}=\frac{\dfrac{u_2}{1+u_2^2}-\dfrac{u_1}{1+u_1^2}}{\dfrac{1}{1+u_2^2}-\dfrac{1}{1+u_1^2}} .$$

Multiplying numerator and denominator by $(1+u_1^2)(1+u_2^2)$ turns them into $(u_2-u_1)(1-u_1u_2)$ and $(u_1-u_2)(u_1+u_2)$. Therefore

$$\alpha_{12}=\frac{u_1u_2-1}{u_1+u_2}, \tag{11}$$

which returns to equation (10) when $u_2\to u_1$.

## 7. Numerical illustration: InGaAsP quantum-well modulator

The carrier wavelength is 1550 nm, which corresponds to a photon energy $E$ of 0.7999 eV. The wells are represented by the model of section 6 with these assumed parameters:

- exciton energy at zero bias, $E_{x0}$: 0.83 eV
- damping energy, $G$: 10 meV
- quadratic shift coefficient, $b$: 2.5 meV/V²

The exciton energy at reverse bias $V$ is taken as $E_x=E_{x0}-bV^2$. At each bias point, equation (9) gives $u$ and equation (10) gives $\alpha$.

For the frequency shift, let the power at each point be falling momentarily as $e^{-t/\tau}$, with $\tau$ equal to 20 ps. Then $d\ln P/dt=-1/\tau$, and equation (2) gives $\delta\nu=-\alpha/(4\pi\tau)$. The absorption column shows $1/(1+u^2)$, the absorption of the line relative to its value at $u=0$.

| $V$ (V) | $E_x-E$ (meV) | $u$ | Relative absorption | $\alpha$ | $\delta\nu$ (GHz) |
|---|---|---|---|---|---|
| 1 | 27.6 | 5.62 | 0.0307 | 2.72 | −10.8 |
| 2 | 20.1 | 4.07 | 0.0569 | 1.91 | −7.61 |
| 3 | 7.60 | 1.53 | 0.300 | 0.436 | −1.74 |
| 3.3 | 2.88 | 0.576 | 0.751 | −0.579 | 2.30 |

The chirp parameter is positive at the first three points and negative at the last. The falling power is accordingly accompanied by a shift to lower frequency at the first three points and to higher frequency at the last. The change of sign lies at $u=1$, where $E_x^2=E^2+GE$. The corresponding bias is

$$V_0=\sqrt{\frac{E_{x0}-\sqrt{E^2+GE}}{b}},$$

which is 3.17 V.

For a full step from 1 V to 3 V, equation (11) gives a mean chirp parameter of 1.06. It lies between the values at the two end points, because $\alpha$ and the power both fall steadily during the step.

A balanced Mach-Zehnder modulator at $D=-\pi/2$ can be given the same $\alpha$ as this model has at 3 V. With $r=p_2/p_1$, equation (8) reads $\alpha=(1+r)/(1-r)$, so $r=(\alpha-1)/(\alpha+1)$. The required swing ratio is −0.392; its negative sign means that the two arms are driven in opposite directions with unequal swings.